# Why a Flat Silicide-Silicon (001) Interface Breaks into {111} Facets: a numerical check

```python
"""Result under test: a flat (001) silicide-silicon interface lowers its energy
by forming {111} facets exactly when g001 > sqrt(3)*g111 (edges, strain neglected).
g001, g111: interface free energies per true area, J/m^2.
Energy change per projected area: sqrt(3)*g111 - g001.
Ridges: facets (111) and (-1-11), period L, height L/sqrt(2), two edges per period.
Example energies, elastic constants, misfit and softening are assumed round values."""
from itertools import permutations, product
import numpy as np
from scipy.constants import e as charge, k as boltzmann
from scipy.optimize import linprog, brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

root3 = np.sqrt(3.0)
g001, g111, g001_low = 0.8, 0.4, 0.6      # J/m^2
period = 20.0                             # nm
edge_energy = 1.0                         # eV/nm, each edge
young, poisson, misfit = 160.0, 0.25, 0.004   # GPa, 1, 1
temperature, softening = 1000.0, 0.05     # K, relative fall of mode frequency
lattice = 0.543                           # nm, silicon cube edge


# ---- Area and energy of explicit faceted landscapes ----
def triangulate(height, cells):
    """Areas and unit normals; each square cell is cut into four triangles."""
    x, y = np.meshgrid(np.arange(cells), np.arange(cells), indexing="ij")

    def point(dx, dy):
        return np.stack([x + dx, y + dy, height(x + dx, y + dy)], axis=-1)

    corners = [(0, 0), (1, 0), (1, 1), (0, 1)]
    centre = point(0.5, 0.5)
    vectors = []
    for n in range(4):
        first, second = point(*corners[n]), point(*corners[(n + 1) % 4])
        vectors.append(0.5 * np.cross(second - first, centre - first).reshape(-1, 3))
    vectors = np.concatenate(vectors)
    areas = np.linalg.norm(vectors, axis=1)
    return areas, vectors / areas[:, None]


def landscape_energy(areas, normals, flat_energy, facet_energy):
    steep = np.all(np.abs(np.abs(normals) - 1 / root3) < 1e-9, axis=1)
    flat = np.abs(normals[:, 2] - 1) < 1e-9
    assert np.all(steep | flat)
    return facet_energy * areas[steep].sum() + flat_energy * areas[flat].sum()


cells = 120
rng = np.random.default_rng(4)
# Even integers keep every edge of the landscape on the triangulation lines.
peaks = 2 * rng.integers(0, cells // 2, size=(15, 2))
tops = 2 * rng.integers(0, 15, size=15)


def pyramids(x, y):
    return np.max([t - abs(x - p[0]) - abs(y - p[1])
                   for p, t in zip(peaks, tops)], axis=0)


areas, normals = triangulate(pyramids, cells)
area_ratio = areas.sum() / cells**2
assert abs(area_ratio - root3) < 1e-10
change = landscape_energy(areas, normals, g001, g111) / cells**2 - g001
change_low = landscape_energy(areas, normals, g001_low, g111) / cells**2 - g001_low
assert abs(change - (root3 * g111 - g001)) < 1e-10 and change < 0
assert abs(change_low - (root3 * g111 - g001_low)) < 1e-10 and change_low > 0

# One pyramid on a flat interface: partial faceting is linear in covered area.
pyramid_height = 40
areas_one, normals_one = triangulate(
    lambda x, y: np.maximum(0, pyramid_height - abs(x - 60) - abs(y - 60)), cells)
fraction = 2 * pyramid_height**2 / cells**2
change_one = landscape_energy(areas_one, normals_one, g001, g111) / cells**2 - g001
assert abs(change_one - fraction * (root3 * g111 - g001)) < 1e-10


# ---- Least energy over all facet areas, overhanging facets included ----
def family(indices):
    members = {tuple(s * v for s, v in zip(signs, order))
               for order in permutations(indices)
               for signs in product((1, -1), repeat=3)}
    return np.array(sorted(members), float) / np.linalg.norm(indices)


def least_energy(energies):
    """Minimum energy per projected area, and total area of {111} facets."""
    directions, costs, is111 = [], [], []
    for indices, energy in energies.items():
        members = family(indices)
        directions.append(members)
        costs += [energy] * len(members)
        is111 += [indices == (1, 1, 1)] * len(members)
    answer = linprog(costs, A_eq=np.concatenate(directions).T, b_eq=[0, 0, 1],
                     bounds=(0, None), method="highs")
    assert answer.success
    return answer.fun, answer.x[np.array(is111)].sum()


def bisect_switch(condition, low, high):
    """Value where condition changes from False (low) to True (high)."""
    assert not condition(low) and condition(high)
    for _ in range(32):
        middle = 0.5 * (low + high)
        low, high = (low, middle) if condition(middle) else (middle, high)
    return 0.5 * (low + high)


threshold = bisect_switch(
    lambda ratio: least_energy({(0, 0, 1): ratio, (1, 1, 1): 1.0})[1] > 0.5, 1.0, 3.0)
assert abs(threshold - root3) < 1e-5
faceted_energy = least_energy({(0, 0, 1): g001, (1, 1, 1): g111})[0]
assert abs(faceted_energy - root3 * g111) < 1e-7
assert abs(least_energy({(0, 0, 1): g001_low, (1, 1, 1): g111})[0] - g001_low) < 1e-7


def competitor_limit(indices):
    """Energy density above which this family no longer beats {111} facets."""
    return bisect_switch(
        lambda g: least_energy({(0, 0, 1): g001, (1, 1, 1): g111, indices: g})[0]
        > faceted_energy - 1e-7, 0.1, 2.0)


limit113, limit011 = competitor_limit((1, 1, 3)), competitor_limit((0, 1, 1))
assert abs(limit113 - root3 * g111 * 3 / np.sqrt(11)) < 1e-5
assert abs(limit011 - root3 * g111 / np.sqrt(2)) < 1e-5

# ---- Symmetry: which facets are equivalent in one bicrystal ----
fcc = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])   # quarters of the edge
diamond = np.concatenate([fcc, fcc + 1])
fluorite = np.concatenate([fcc, fcc + 1, fcc + 3])
quarter_turn = np.array([[0, -1, 0], [1, 0, 0], [0, 0, 1]])


def invariant(sites, turn):
    return ({tuple(s) for s in (sites @ turn.T) % 4} == {tuple(s) for s in sites % 4})


half_turn = quarter_turn @ quarter_turn
assert invariant(diamond, half_turn) and invariant(fluorite, half_turn)
assert invariant(fluorite, quarter_turn) and not invariant(diamond, quarter_turn)
assert np.array_equal(half_turn @ [1, 1, 1], [-1, -1, 1])

# ---- Ridge geometry and edge cost ----
# Plane (-1-11) through the origin meets (111) through the next valley,
# in the section perpendicular to the ridge direction [1-10].
valley = period * np.array([1, 1, 0]) / np.sqrt(2)
planes = np.array([[-1, -1, 1], [1, 1, 1], [1, -1, 0]], float)
summit = np.linalg.solve(planes, [0, planes[1] @ valley, 0])
ridge_height = summit[2]
assert abs(ridge_height - period / np.sqrt(2)) < 1e-10
ev_per_nm2 = charge * 1e18                # J/m^2 in one eV/nm^2


def ridge_change(length):
    """Energy change per projected area from an explicit ten-ridge profile."""
    x = np.arange(21) * length / 2
    z = np.where(np.arange(21) % 2, length * ridge_height / period, 0.0)
    slopes = np.diff(z) / np.diff(x)
    edges = np.count_nonzero(np.abs(slopes - np.roll(slopes, 1)) > 1e-9)
    profile = np.hypot(np.diff(x), np.diff(z)).sum()
    return (g111 * profile + edge_energy * ev_per_nm2 * edges) / x[-1] - g001


gain = -change
shortest_period = brentq(ridge_change, 0.5, 100.0)
assert abs(shortest_period - 2 * edge_energy * ev_per_nm2 / gain) < 1e-8
edge_cost = ridge_change(period) - change

# ---- Misfit strain: finite elements, plane strain along the ridges ----
lame = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
shear = young / (2 * (1 + poisson))
stiffness = np.zeros((4, 4))              # strain order xx, yy, zz, xz
stiffness[:3, :3] = lame + 2 * shear * np.eye(3)
stiffness[3, 3] = shear
film_thickness = 1.5 * ridge_height


def elastic_energy(columns, faceted):
    """Least elastic energy per projected area; GPa*nm equals J/m^2."""
    dx = period / columns
    dz = np.sqrt(2) * dx
    rows = 9 * columns // 4
    bottom = -3 * ridge_height
    i, j = [a.ravel() for a in
            np.meshgrid(np.arange(columns), np.arange(rows), indexing="ij")]
    corner_count = columns * (rows + 1)
    unknowns = 2 * (corner_count + columns * rows)
    load, constant = np.zeros(unknowns), 0.0
    row_index, column_index, values = [], [], []
    corners = [(0, 0), (1, 0), (1, 1), (0, 1)]
    for n in range(4):
        (a, b), (c, d) = corners[n], corners[(n + 1) % 4]
        nodes = np.stack([(i + a) % columns + columns * (j + b),
                          (i + c) % columns + columns * (j + d),
                          corner_count + i + columns * j], axis=1)
        x = np.stack([i + a, i + c, i + 0.5], axis=1) * dx
        z = bottom + np.stack([j + b, j + d, j + 0.5], axis=1) * dz
        twice = ((x[:, 1] - x[:, 0]) * (z[:, 2] - z[:, 0])
                 - (x[:, 2] - x[:, 0]) * (z[:, 1] - z[:, 0]))
        grad_x = (np.roll(z, -1, 1) - np.roll(z, -2, 1)) / twice[:, None]
        grad_z = (np.roll(x, -2, 1) - np.roll(x, -1, 1)) / twice[:, None]
        strain = np.zeros((len(i), 4, 6))
        strain[:, 0, 0::2] = grad_x
        strain[:, 2, 1::2] = grad_z
        strain[:, 3, 0::2] = grad_z
        strain[:, 3, 1::2] = grad_x
        interface = 0.0
        if faceted:
            interface = (ridge_height / 2
                         - np.sqrt(2) * np.abs(x.mean(axis=1) - period / 2))
        in_film = z.mean(axis=1) > interface
        free_strain = -misfit * in_film[:, None] * np.array([1.0, 1.0, 1.0, 0.0])
        area = twice / 2
        transposed = strain.transpose(0, 2, 1)
        local = (transposed @ stiffness @ strain) * area[:, None, None]
        stress = free_strain @ stiffness
        force = np.einsum("mia,ma->mi", transposed, stress) * area[:, None]
        constant += 0.5 * np.sum(area * np.sum(free_strain * stress, axis=1))
        dofs = np.stack([2 * nodes, 2 * nodes + 1], axis=2).reshape(-1, 6)
        np.add.at(load, dofs, force)
        row_index.append(np.repeat(dofs, 6, axis=1).ravel())
        column_index.append(np.tile(dofs, (1, 6)).ravel())
        values.append(local.ravel())
    matrix = coo_matrix((np.concatenate(values),
                         (np.concatenate(row_index), np.concatenate(column_index))),
                        shape=(unknowns, unknowns)).tocsc()
    free = np.arange(2 * columns, unknowns)      # the lowest row is held fixed
    displacement = spsolve(matrix[free][:, free], load[free])
    return (constant - 0.5 * load[free] @ displacement) / period


biaxial = young / (1 - poisson)
matched = 1.5 * young / (1 - 2 * poisson)
flat_strain = elastic_energy(24, False)
assert abs(flat_strain / (biaxial * misfit**2 * film_thickness) - 1) < 1e-7
coarse_strain, ridge_strain = elastic_energy(24, True), elastic_energy(48, True)
assert abs(coarse_strain / ridge_strain - 1) < 0.02    # mesh error at the edges
strain_change = ridge_strain - flat_strain
strain_bound = (matched - biaxial) * misfit**2 * ridge_height / 2
assert strain_change <= strain_bound

# ---- Vibrations: softer modes at (001) lower g001 when hot ----
atom_area = lattice**2 / 2 * 1e-18        # m^2 per atom of a (001) layer
vibration_cost = 3 * boltzmann * temperature * np.log(1 / (1 - softening)) / atom_area


def oscillator_free_energy(mode_temperature):
    return boltzmann * temperature * np.log(
        2 * np.sinh(mode_temperature / (2 * temperature)))


quantum_cost = 3 * (oscillator_free_energy(500.0)
                    - oscillator_free_energy(500.0 * (1 - softening))) / atom_area
assert abs(quantum_cost / vibration_cost - 1) < 0.05   # high-temperature limit

remaining = gain - edge_cost - strain_bound - vibration_cost
assert remaining > 0

print(f"tilt of {{111}} from (001): {np.degrees(np.arccos(normals[0, 2])):.2f} degrees")
print(f"facet area / projected area, random pyramids: {area_ratio:.6f}")
print(f"threshold g001/g111 from linear program: {threshold:.5f}")
print(f"input g001: {g001:.3f} J/m^2")
print(f"input g111: {g111:.3f} J/m^2")
print(f"ratio g001/g111: {g001 / g111:.3f}")
print(f"faceted energy per projected area: {faceted_energy:.4f} J/m^2")
print(f"energy change on faceting: {change:.4f} J/m^2")
print(f"same energy change: {change / ev_per_nm2:.3f} eV/nm^2")
print(f"contrast case g001: {g001_low:.3f} J/m^2")
print(f"contrast case ratio g001/g111: {g001_low / g111:.3f}")
print(f"contrast case energy change: {change_low:+.4f} J/m^2")
print(f"single pyramid, covered fraction: {fraction:.4f}")
print(f"single pyramid, energy change per total area: {change_one:.4f} J/m^2")
print(f"{{113}} facets win below g113 = {limit113:.4f} J/m^2")
print(f"{{011}} facets win below g011 = {limit011:.4f} J/m^2")
print(f"input ridge period: {period:.1f} nm")
print(f"ridge height: {ridge_height:.2f} nm")
print(f"input energy of each edge: {edge_energy:.2f} eV/nm")
print(f"edge cost at this period: {edge_cost:.4f} J/m^2")
print(f"shortest favourable period, edges only: {shortest_period:.2f} nm")
print(f"input Young modulus: {young:.0f} GPa")
print(f"input Poisson ratio: {poisson:.2f}")
print(f"input misfit: {100 * misfit:.2f} percent")
print(f"mean film thickness: {film_thickness:.2f} nm")
print(f"strain energy, flat film: {flat_strain:.4f} J/m^2")
print(f"strain energy, ridged film, coarse mesh: {coarse_strain:.4f} J/m^2")
print(f"strain energy, ridged film, fine mesh: {ridge_strain:.4f} J/m^2")
print(f"strain energy change on faceting: {strain_change:+.4f} J/m^2")
print(f"upper bound on strain energy change: {strain_bound:+.4f} J/m^2")
print(f"input anneal temperature: {temperature:.0f} K")
print(f"input mode softening at (001): {100 * softening:.1f} percent")
print(f"input silicon lattice parameter: {lattice:.3f} nm")
print(f"vibrational cost: {vibration_cost:.4f} J/m^2")
print(f"gain left after edge, strain bound, vibration: {remaining:.4f} J/m^2")
print("verified")
```

Output:

```
tilt of {111} from (001): 54.74 degrees
facet area / projected area, random pyramids: 1.732051
threshold g001/g111 from linear program: 1.73205
input g001: 0.800 J/m^2
input g111: 0.400 J/m^2
ratio g001/g111: 2.000
faceted energy per projected area: 0.6928 J/m^2
energy change on faceting: -0.1072 J/m^2
same energy change: -0.669 eV/nm^2
contrast case g001: 0.600 J/m^2
contrast case ratio g001/g111: 1.500
contrast case energy change: +0.0928 J/m^2
single pyramid, covered fraction: 0.2222
single pyramid, energy change per total area: -0.0238 J/m^2
{113} facets win below g113 = 0.6267 J/m^2
{011} facets win below g011 = 0.4899 J/m^2
input ridge period: 20.0 nm
ridge height: 14.14 nm
input energy of each edge: 1.00 eV/nm
edge cost at this period: 0.0160 J/m^2
shortest favourable period, edges only: 2.99 nm
input Young modulus: 160 GPa
input Poisson ratio: 0.25
input misfit: 0.40 percent
mean film thickness: 21.21 nm
strain energy, flat film: 0.0724 J/m^2
strain energy, ridged film, coarse mesh: 0.0725 J/m^2
strain energy, ridged film, fine mesh: 0.0724 J/m^2
strain energy change on faceting: +0.0000 J/m^2
upper bound on strain energy change: +0.0302 J/m^2
input anneal temperature: 1000 K
input mode softening at (001): 5.0 percent
input silicon lattice parameter: 0.543 nm
vibrational cost: 0.0144 J/m^2
gain left after edge, strain bound, vibration: 0.0466 J/m^2
verified
```
